# Choosing the orthogonalisation interval for localisation lengths in a disordered channel

A disordered channel 240 slices long has a smallest Lyapunov exponent of 0.004781 per slice when the propagated vectors are orthogonalised every 8 slices. When the same matrices are multiplied with orthogonalisation every 60 slices, the answer is 0.919. On a 5 nm grid the two values read as localisation lengths of 1046 nm and 5.4 nm. Nothing physical was changed. The setting that separates them is the orthogonalisation interval $q$, the number of slices between two QR factorisations.

## What is being propagated

The channel is a strip with $N$ sites across, hard side walls and grid spacing $a$. In the effective-mass approximation the hopping energy is $t=\hbar^2/(2ma^2)$, and each site has energy $4t+V$ with independent random $V$. Energies $E$ are counted from the clean two-dimensional band edge. Let $H_n$ be the Hamiltonian of slice $n$ alone and $\psi_n$ its vector of $N$ amplitudes. The Schrödinger equation on slice $n$ is

$$H_n\psi_n-t\psi_{n+1}-t\psi_{n-1}=E\psi_n .$$

Dividing by $t$ and solving for $\psi_{n+1}$ gives

$$\psi_{n+1}=X_n\psi_n-\psi_{n-1},\qquad X_n=\frac{H_n-E}{t},$$

or, for the stacked amplitudes,

$$\begin{pmatrix}\psi_{n+1}\\ \psi_n\end{pmatrix}=T_n\begin{pmatrix}\psi_n\\ \psi_{n-1}\end{pmatrix},\qquad T_n=\begin{pmatrix}X_n&-1\\1&0\end{pmatrix}.$$

With $J=\begin{pmatrix}0&1\\-1&0\end{pmatrix}$ and $X_n$ real symmetric,

$$T_n^TJT_n=\begin{pmatrix}X_n&1\\-1&0\end{pmatrix}\begin{pmatrix}1&0\\-X_n&1\end{pmatrix}=J .$$

The product $M=T_L\cdots T_1$ inherits $M^TJM=J$, and therefore also $MJM^T=J$. For $P=M^TM$ this gives $PJP=M^T(MJM^T)M=J$, hence $JPJ^{-1}=P^{-1}$. So $P$ and $P^{-1}$ have the same eigenvalues, and the singular values of $M$ come in pairs $s,1/s$.

For independent, identically distributed slices with finite mean $\ln\|T_n\|$, the multiplicative ergodic theorem says that the logarithms of these singular values, divided by $L$ in slices, tend to fixed numbers $\pm\gamma_i$. Generic disorder makes them distinct and nonzero: $\gamma_1>\dots>\gamma_N>0$. In a long run of the example below, the computed exponents paired to within $3.5\times10^{-5}$ per slice, which is 0.4% of $\gamma_N$.

## Why the smallest exponent is the one needed

Start from $\psi_0=0$ and $\psi_1=1$, the $N\times N$ unit matrix, so that $\psi_n$ is a matrix of $N$ solutions. For any vector $c$, the function $\phi_n=\psi_nc$ satisfies the equation of the isolated strip on slices 1 to $L-1$. On slice $L$ the neighbour $L+1$ is absent, and what remains is

$$[(H_L^{\rm strip}-E)\phi]_L=t(X_L\phi_L-\phi_{L-1})=t\psi_{L+1}c .$$

A source $s=t\psi_{L+1}c$ on the last slice thus produces the amplitude $\phi_1=c$ on the first, so

$$[(H_L^{\rm strip}-E)^{-1}]_{1L}=\frac{1}{t}\,\psi_{L+1}^{-1}.$$

The largest response belongs to the smallest singular value of $\psi_{L+1}$, which grows as $e^{\gamma_NL}$ for generic disorder. End-to-end amplitudes decay as $e^{-\gamma_NL}$, and the localisation length is

$$\xi=\frac{a}{\gamma_N}.$$

This is a length for amplitudes. The conductance $g$, in units of $e^2/h$ per spin, is quadratic in the amplitude. Leads modify the two ends but not the rate, so for strips much longer than $\xi$, with $L$ now a length,

$$\langle\ln g\rangle\simeq-\frac{2L}{\xi}+\text{constant}.$$

A code that quotes the decay length of probability reports $\xi/2$.

## What the factorisation does

Take $N$ orthonormal columns $Q_0$, multiply by $q$ transfer matrices and factorise, then repeat:

$$T_q\cdots T_1Q_0=Q_1R_1,\qquad MQ_0=Q_KR_K\cdots R_2R_1 .$$

Each $Q_k$ has orthonormal columns and each $R_k$ is upper triangular. The diagonal of a product of triangular matrices is the product of the diagonals. The product of its first $j$ entries is, in magnitude, the volume spanned by the first $j$ propagated columns. For a generic start that volume grows at the rate $\gamma_1+\dots+\gamma_j$. Subtracting the rate for $j-1$ from that for $j$ leaves

$$\gamma_j=\lim_{L\to\infty}\frac1L\sum_k\ln|(R_k)_{jj}| .$$

Because the exponents are paired, $N$ columns suffice. The QR factorisation of a matrix with independent columns is unique up to signs. In exact arithmetic the result therefore cannot depend on $q$: the setting exists because of rounding.

## How the smallest exponent is lost

Between factorisations every column generally acquires a part along the fastest direction, of size about $e^{\gamma_1q}$. Stored with relative precision $\varepsilon$, the column carries an error of about $\varepsilon e^{\gamma_1q}$ in no particular direction. The factorisation then removes from the last column everything along the others. What should remain has size $e^{\gamma_Nq}$, and the rounding error remains with it. The relative error of the last diagonal entry is thus roughly

$$\eta\approx\varepsilon\,e^{q(\gamma_1-\gamma_N)} .$$

While $\eta\ll1$, the error in $\gamma_N$ is about $\eta/q$ per slice. Once $\eta\gg1$, the entry measures the rounding error itself, and taking its logarithm per slice gives

$$\gamma_N^{\rm false}\approx\gamma_1+\frac{\ln\varepsilon}{q}.$$

Both are scaling laws without prefactors: the overlap with the fast direction, among other factors, has been set to one.

In double precision $\varepsilon=2.2\times10^{-16}$ and $\ln\varepsilon=-36.0$. In the 240-slice strip the first column grows at 1.575 per slice, a finite-length estimate of $\gamma_1$ that still carries the overlap of the start vector with the fast direction (the long-strip value is 1.585). With it the crossover is expected at $q\approx36.0/(1.575-0.005)=23$. Compared with a 400-digit product of the same matrices, the error in $\gamma_N$ is

- $1.6\times10^{-13}$ per slice at $q=8$,
- $4.7\times10^{-8}$ at $q=16$,
- $4.4\times10^{-3}$ at $q=24$, as large as the true value itself (at the crossover the size and sign of the error depend on the order of the floating-point operations),
- 0.91 at $q=60$.

The estimate $\eta/q$ gives $8\times10^{-12}$ at $q=8$ and $1.1\times10^{-6}$ at $q=16$. These are about 50 and 24 times too large, so the law describes the steep growth with $q$ but not the prefactor.

For $q=60$ the law for the false value gives $1.575-36.0/60=0.975$, against 0.919 found. For $q=240$, a single factorisation at the end, it gives 1.425 against 1.418. The difference at $q=60$ corresponds to a prefactor of $e^{-0.055\times60}\approx0.04$ in the residue, or about 0.02 if $\gamma_1=1.585$ is used, which the estimate does not attempt to predict.

Well beyond the crossover the false value is finite and positive, as a true exponent would be, so it does not announce itself. Near the crossover it can fall on either side of the true value. It does depend on $q$. Repeating a short run on the same disorder with half the interval exposes it.

## Choosing the interval before the run

The exponent $\gamma_1$ can be bounded in advance. For an eigenvalue $x$ of $X_n$, the matrix $T_n$ reduces to a $2\times2$ block with unit determinant, and the trace of its $T^TT$ is $x^2+2$. Its singular values $s,1/s$ obey

$$s^2+s^{-2}=x^2+2\;\Rightarrow\;(s-s^{-1})^2=x^2\;\Rightarrow\;\ln s=\operatorname{arsinh}\frac{|x|}{2}$$

for $s\ge1$. No product can grow faster than the product of the norms, so $\gamma_1\le\operatorname{arsinh}(x_{\max}/2)$, where $x_{\max}$ is the largest possible $|x|$.

The example has $N=8$, $t=22.75$ meV, $E=18$ meV and $V$ uniform between $-15$ and $15$ meV. The largest possible eigenvalue is

$$x_{\max}=4+\frac{15-18}{22.75}+2\cos\frac{\pi}{9}=5.75,$$

which gives the bound 1.778 per slice. The computed $\gamma_1$ is 1.585.

Since $\gamma_N>0$, the gap $\gamma_1-\gamma_N$ is also below 1.778. To keep the estimated $\eta$ below a chosen value, take

$$q\le\frac{\ln(1/\varepsilon)-\ln(1/\eta)}{\operatorname{arsinh}(x_{\max}/2)} .$$

For $\eta=10^{-8}$ this is $(36.0-18.4)/1.778=9.9$, and $q=8$ satisfies it. With the gap found afterwards, $q=8$ corresponds to $\eta\approx7\times10^{-11}$.

The gap is an average, and a particular group of slices can be worse. The ratio of largest to smallest singular value over $q$ slices is at most $e^{2\times1.778q}$. For $q=8$, multiplying this by $\varepsilon$ gives $5\times10^{-4}$, so even this pessimistic amplification leaves the last column resolved.

Three other cases follow from the same formulas.

**Finer grids and wider strips.** Without disorder, transverse mode $m$ obeys $\lambda+1/\lambda=y_m$ along the strip, with $y_m=4-2\cos[m\pi/(N+1)]-E/t$. A closed mode has $y_m>2$ and exponent $\operatorname{arcosh}(y_m/2)$. For $0<E<4t$ we have $-2<y_m<6$, so no clean exponent exceeds $\operatorname{arcosh}3=1.76$, whatever $N$ or $a$. With disorder weak compared with $t$, the safe interval in slices therefore hardly changes on refinement. It must not be lengthened merely because $\xi$ contains more slices.

**A wire with a two-dimensional cross-section.** The site energy is $6t$ and there are two transverse cosines, so $y_m<10$ and the clean limit is $\operatorname{arcosh}5=2.29$. The criterion $\eta=10^{-8}$ then gives $q\le7$.

**Single precision.** Here $\varepsilon\approx1.2\times10^{-7}$ and $\ln(1/\varepsilon)=15.9$. Even the modest $\eta=10^{-4}$ requires $q\le(15.9-9.2)/1.778$, that is $q=3$ for the example.

A one-site-wide chain has a single column and no gap. It cannot lose its exponent in this way, and factorisation there merely prevents overflow.

## Choosing length and discarded part

A correct $q$ does not make a short run accurate. The main calculation used 150 independent strips of 4400 slices, with the first 400 discarded. It gave

$$\gamma_N=0.00825\pm0.00013\ \text{per slice},\qquad \xi=\frac{5\ \text{nm}}{0.00825}=606\pm9\ \text{nm}.$$

The scatter between strips obeyed $n\,\mathrm{var}(\gamma_N)=1.14\,\gamma_N$, where $n=4000$ is the number of slices kept. If fluctuations in distant parts of a strip are independent, the relative error for $n_{\rm tot}$ slices in total is

$$\frac{\delta\xi}{\xi}\approx\sqrt{\frac{1.14\,\xi}{a\,n_{\rm tot}}} .$$

With $\xi/a=121$, an error of 1% needs about 1.4 million slices. The coefficient comes from the variance of 150 strips and is uncertain by about 0.13. It was measured for this channel and should be measured again for another. The same law gives a scatter of 0.006 per slice for a strip of 240 slices, which is comparable with $\gamma_N$ itself. The strip in the opening example also had no discarded part, so its exponent still contains a contribution from the start. Its value 0.0048 serves to compare rounding errors and is not an estimate of the long-strip exponent 0.00825.

The discarded part must let the columns forget their start. The space of all $N$ columns settles at the rate $\gamma_N-(-\gamma_N)=2\gamma_N$, because the next exponent is $-\gamma_N$. The last column also needs the first $N-1$ to have settled, which happens at the rate $\gamma_{N-1}-\gamma_N$. Here the rates are 0.0165 and $0.01701-0.00825=0.0088$ per slice. The second is slower, and after 400 slices it gives a typical remnant of about $e^{-3.5}=0.03$. These are average rates, and individual strips can be much less settled. Repeating the run with a longer discarded part shows whether the mean exponent is affected. If the two smallest exponents lie close together, the discarded part must be longer than $\xi$ alone suggests.

## Checks that can detect a wrong exponent

**Determinant.** Eliminating slices one after another from $(H_L^{\rm strip}-E)/t$ gives the block pivots $P_1=X_1$ and $P_n=X_n-P_{n-1}^{-1}$. The recursion shows that $P_n=\psi_{n+1}\psi_n^{-1}$, so the product of their determinants telescopes:

$$\det\frac{H_L^{\rm strip}-E}{t}=\det\psi_{L+1}.$$

On the QR side, $\ln|\det\psi_{L+1}|$ is the sum of all $\ln|(R_k)_{jj}|$ plus $\ln|\det|$ of the upper half of the last $Q$. For the 240-slice strip at $q=8$, the Hamiltonian gives 1667.836355 and the two sides differ by $2.6\times10^{-11}$. The smallest exponent contributes $240\times0.00478=1.1$ to this sum, so its loss would be plainly visible.

**Cauchy disorder.** Let $V$ have a Cauchy distribution of half-width $\Gamma$. The determinant is linear in each $V_j$. If the site energies have positive imaginary parts, $H$ has no real eigenvalue, so $\ln\det$ is analytic in the upper half-plane. Averaging its real part over a Cauchy distribution then amounts to setting $V_j=i\Gamma$. Doing this site by site leaves a uniform strip whose modes separate:

$$\sum_i\gamma_i=\sum_m\bigl|\ln|\lambda_m|\bigr|,\qquad \lambda_m+\lambda_m^{-1}=y_m+\frac{i\Gamma}{t}.$$

For $N=1$ the sum is the smallest exponent itself. With $\Gamma=0.5t$ and $E=3.5t$, the QR result is $0.2566\pm0.0017$ and the formula gives 0.2549. For $N=3$ they are $1.0026\pm0.0029$ and 1.0016.

**Conductance.** Recursive Green functions with clean leads use no Lyapunov exponents. For 200 new strips, $\langle\ln g\rangle$ fell from $-5.75$ at 2000 nm to $-15.56$ at 5000 nm. Hence $\xi=2\times3000/9.81=612$ nm, with an error of 20 nm, in agreement with 606 nm.

## What the number means for a real channel

The parameters are rough values for a GaAs channel: mass $0.067m_0$, hard-wall width 45 nm, two open modes and a sheet density of $4\times10^{11}$ cm$^{-2}$. The Born mobility of about $10^4$ cm²/Vs is low for GaAs at helium temperature, where clean remotely doped structures reach values above $10^6$. The assumption most clearly broken in such structures is that of disorder uncorrelated from site to site, since distant charges give a smooth potential. Smoothing the disorder over 5 nm, with its long-wavelength strength held fixed, raised $\xi$ from 0.6 to about 5 µm. Gaussian smoothing over a length $\sigma$ reduces the scattering power at wave number $k$ by $e^{-k^2\sigma^2}$. Backscattering within the two modes needs $k=0.34$ and 0.23 nm$^{-1}$, for which smoothing along the strip alone gives factors of 0.06 and 0.26. The disorder was also smoothed across the strip, which weakens the scattering further, so a large increase is expected. That run discarded only 1.6 and kept 8 localisation lengths per strip, so its statistical error of 4% does not include a possible remnant of the start.

The grid matters more than the statistics. Halving it at fixed width and fixed white-noise strength gave $718\pm23$ nm, 18% above the 5 nm result. Convergence has not been shown, and the 9 nm error bar belongs to the 5 nm lattice model.

A mass 8.9% heavier, a rough allowance for nonparabolicity in a 10 nm well, reduced $\xi$ by $27\pm2$% at fixed $E$ and disorder. In leading order the backscattering rate within a mode varies as $1/(t\sin ka)^2$, which here changes by 10% at most, so most of the drop is not explained at that order. The heavier mass lowers the third mode from 22.75 to 20.9 meV, closer to the Fermi energy. That the remainder comes from disorder mixing in the closed modes, this nearly open one and those above it, is a conjecture.

Finally, $\xi$ describes coherent electrons without interactions. Standing waves in a length $\xi$ are spaced by $\pi/\xi$ in wave number, which gives a level spacing of 0.37 meV for the two modes together. At 4.2 K, $kT=0.36$ meV, and the Coulomb energy at distance $\xi$ is about 0.18 meV. With three such similar energies, inelastic hopping and interactions can both matter. The law $\langle\ln g\rangle\simeq-2L/\xi$ should then not be used to predict the measured resistance at 4.2 K. It describes coherent transport at a single energy. In strips much longer than $\xi$, narrow resonances inside the thermal window can dominate the conductance even when $kT$ is well below this level spacing, so a small $kT$ by that measure does not by itself secure the law. The numerical output lists the remaining exponents and estimates.

## Numbers as computed

```
mass 0.067 m0, grid 5.0 nm, sites across 8
hard-wall width 45 nm, hopping t 22.75 meV
Fermi energy 18.0 meV, disorder full width 30.0 meV
lowest mode energies (meV): [ 2.74 10.64 22.75]
open-mode wave numbers (1/nm): [0.1688 0.1153]
sheet density 4.02e+11 cm^-2
Born broadening hbar/tau 1.65 meV
Born mobility 10481 cm2/Vs
strips 150, slices 4400, discarded 400, q 8
gamma_1..4 (1/slice): [1.5852 1.5069 1.3723 1.1726]
gamma_5..8 (1/slice): [0.88481 0.40404 0.01701 0.00825]
smallest exponent 0.00825 +- 0.00013 /slice
localisation length 606 +- 9 nm
slices * var(gamma_N)/gamma_N = 1.14
norm bound on gamma_1 1.778 /slice
largest pairing defect 3.5e-05 /slice
rounding size eps*exp(q*gap) 6.7e-11
one strip of 240 slices, 400-digit product:
  gamma_1 1.57527, gamma_N 0.004781 /slice
  q=4: gamma_N 0.004781, error 5.0e-16 /slice
  q=8: gamma_N 0.004781, error 1.6e-13 /slice
  q=16: gamma_N 0.004781, error 4.7e-08 /slice
  q=24: gamma_N 0.009174, error 4.4e-03 /slice
  q=40: gamma_N 0.582802, error 5.8e-01 /slice
  q=60: gamma_N 0.919292, error 9.1e-01 /slice
  q=240: gamma_N 1.418230, error 1.4e+00 /slice
  rounding law q=60: 0.975 /slice
  rounding law q=240: 1.425 /slice
ln|det| 1667.836355, mismatch with QR 2.6e-11
Cauchy N=1: sum 0.2566 +- 0.0017, exact 0.2549
Cauchy N=3: sum 1.0026 +- 0.0029, exact 1.0016
clean conductance 2.000000 e2/h per spin
mean ln g at 2000 nm: -5.75
mean ln g at 5000 nm: -15.56
xi from conductance 612 +- 20 nm
T 4.2 K, kT 0.362 meV, window +-0.63 meV
xi ratio at lower edge 0.982 +- 0.029
xi ratio at upper edge 1.046 +- 0.038
well 10.0 nm, vertical energy 56.1 meV
nonparabolicity 0.6 /eV, mass factor 1.089
xi ratio with heavier mass 0.734 +- 0.024
xi on 2.5 nm grid 718 +- 23 nm
xi, disorder smoothed over 5.0 nm: 5038 +- 210 nm
level spacing in xi 0.372 meV = 4.31 K
Coulomb energy at xi 0.183 meV (permittivity 13.0)
spin-orbit 1.0 meV nm: length 1137 nm
(width/spin-orbit length)^2 = 1.6e-03
```
